# Flicker corner of a MOS transistor and its trap origin: verification in Python

```python
"""Flicker corner of a MOS transistor.
Result under test: f_c = K*gm/(4*kB*T*gamma), where the gate-referred flicker
density K/f equals the gate-referred thermal density 4*kB*T*gamma/gm.
K: flicker coefficient (V^2), gm: transconductance (S), T: temperature (K),
gamma: thermal noise factor (2/3 for a long saturated channel in strong
inversion, with constant mobility and no body effect).
All densities are one-sided, per hertz of ordinary frequency.
Also tested: the channel origin of gamma, the trap origin of K/f, and the
device-to-device scatter of the flicker density when traps are few and all
have the same gate-referred step.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

kB, q = const.k, const.e

# Stated data
K = 1e-10
gm = 1e-3
T = 300.0
gamma = 2 / 3
kT = kB * T


def corner(coefficient, transconductance, temperature, factor):
    return coefficient * transconductance / (4 * kB * temperature * factor)


S_th = 4 * kT * gamma / gm
f_c = corner(K, gm, T, gamma)

# Rough typical quarter-micrometre silicon device
W, L, t_ox = 5e-6, 0.25e-6, 5e-9
eps_r, mobility, v_sat = 3.9, 0.03, 1e5
tunnel_length, tau_fast = 1e-10, 1e-10
gate_sheet = 8.0
C_ox = eps_r * const.epsilon_0 / t_ox
C_gate = W * L * C_ox
beta = mobility * C_ox * W / L
V_ov = gm / beta
step = q / C_gate
n_traps = K / step**2
N_t = K * W * L * C_ox**2 / (q**2 * kT * tunnel_length)

# Resistor noise: variance on a capacitor must be kB*T/C (R = C = 1 here)
variance = quad(lambda f: 4 / (1 + (2 * np.pi * f)**2), 0, np.inf)[0]
assert abs(variance - 1) < 1e-7


# Channel as a chain of nonlinear resistors, solved by Newton iteration
def solve_channel(v_gate, v_drain, segments):
    volts = np.zeros(segments + 1)
    volts[-1] = v_drain
    difference = np.diff(np.eye(segments), axis=0)
    for _ in range(40):
        middle = (volts[1:] + volts[:-1]) / 2
        conductance = segments * beta * (v_gate - middle)
        current = conductance * np.diff(volts)
        slope = segments * beta * (v_gate - volts[1:-1])
        jac = np.zeros((segments, segments - 1))
        index = np.arange(segments - 1)
        jac[index, index] = slope
        jac[index + 1, index] = -slope
        change = np.linalg.solve(difference @ jac, -difference @ current)
        volts[1:-1] += change
        if np.max(np.abs(change)) < 1e-12:
            break
    else:
        raise RuntimeError("channel solution did not converge")
    middle = (volts[1:] + volts[:-1]) / 2
    conductance = segments * beta * (v_gate - middle)
    current = conductance * np.diff(volts)
    response = -np.linalg.solve(difference @ jac, difference)
    transfer = jac[-1] @ response
    transfer[-1] += 1
    return current.mean(), np.sum(transfer**2 * conductance)


I_drain, noise_conductance = solve_channel(V_ov, V_ov, 200)
dV = 1e-3
I_shifted, _ = solve_channel(V_ov + dV, V_ov, 200)
gm_network = (I_shifted - I_drain) / dV
gamma_network = noise_conductance / gm_network
assert abs(gm_network / gm - 1) < 1e-5
# finite number of segments limits the agreement
assert abs(gamma_network / gamma - 1) < 1e-3

# One trap: spectrum from the two-state rate equation against a Lorentzian
capture, emission = 2.0, 5.0
rates = np.array([[-capture, emission], [capture, -emission]])
p = capture / (capture + emission)
tau = 1 / (capture + emission)
for omega in (1.0, 7.0, 15.0):
    numeric = 4 * quad(
        lambda t: p * (expm(rates * t)[1, 1] - p) * np.cos(omega * t),
        0, 30 * tau, limit=200)[0]
    lorentzian = 4 * p * (1 - p) * tau / (1 + (omega * tau)**2)
    assert abs(numeric / lorentzian - 1) < 1e-6

# Many traps: integrate over energy and over the logarithm of relaxation time
energy_integral = quad(lambda u: 0.25 / np.cosh(u / 2)**2, -40, 40)[0]


def trap_spectrum(f, tau_min=None):
    omega = 2 * np.pi * f
    low = -40.0 if tau_min is None else np.log(omega * tau_min)
    time_integral = quad(lambda x: 0.5 / np.cosh(x), low, 40, limit=200)[0]
    number = N_t * W * L * tunnel_length * kT * energy_integral
    return step**2 * number * 4 * time_integral / omega


for f in (1e3, 1e6, 1e8):
    assert abs(trap_spectrum(f) * f / K - 1) < 1e-6

# Corner by root search on the two microscopic noise models
S_network = 4 * kT * noise_conductance / gm_network**2
f_root = brentq(lambda f: trap_spectrum(f) / S_network - 1, 1e3, 1e10)
assert abs(f_root / f_c - 1) < 1e-3

# Random traps in many nominally equal devices, every trap with the same step.
# In a saturated channel the step follows the local field. At the same K this
# raises the scatter to roughly 60-90 %, depending on how the drain end is
# treated, and spreads the corners more widely.
rng = np.random.default_rng(7)
devices = 10000
half_energy, half_log = 10.0, 10.0
mean_count = n_traps * 4 * half_energy * half_log
counts = rng.poisson(mean_count, devices)
owner = np.repeat(np.arange(devices), counts)
energy = rng.uniform(-half_energy, half_energy, owner.size)
weight = 0.25 / np.cosh(energy / 2)**2
log_time = rng.uniform(-half_log, half_log, owner.size)
taus = np.exp(log_time) / (2 * np.pi * f_c)


def device_spectra(freqs):
    omega_tau = 2 * np.pi * freqs[owner] * taus
    parts = 4 * step**2 * weight * taus / (1 + omega_tau**2)
    return np.bincount(owner, weights=parts, minlength=devices)


at_corner = device_spectra(np.full(devices, f_c))
scatter_mc = at_corner.std() / at_corner.mean()
scatter = 1 / np.sqrt(3 * np.pi**2 * n_traps)
# sampling error of 10000 devices sets both tolerances
assert abs(at_corner.mean() * f_c / K - 1) < 0.02
assert abs(scatter_mc / scatter - 1) < 0.06

log_low = np.full(devices, np.log(f_c * 1e-4))
log_high = np.full(devices, np.log(f_c * 1e2))
for _ in range(32):
    log_mid = (log_low + log_high) / 2
    above = device_spectra(np.exp(log_mid)) > S_th
    log_low = np.where(above, log_mid, log_low)
    log_high = np.where(above, log_high, log_mid)
corners = np.exp((log_low + log_high) / 2)
c10, c50, c90 = np.percentile(corners, [10, 50, 90])

# Sizes of other neglected effects
speed_ratio = mobility * V_ov / L / v_sat
position = (np.arange(1000) + 0.5) / 1000
gate_factor = np.mean((1 - position)**2)
R_gate = gate_sheet * W / L
R_effective = gate_factor * R_gate
R_thermal = gamma / gm
f_gate = K / (S_th + 4 * kT * R_effective)
cut_loss = 1 - trap_spectrum(f_c, tau_fast) / trap_spectrum(f_c)
T_hot = 350.0
f_hot = corner(K, gm, T_hot, gamma)
f_hot_traps = corner(K * T_hot / T, gm, T_hot, gamma)
f_transit = gm / (2 * np.pi * C_gate)
tau_corner = 1 / (2 * np.pi * f_c)
depth = tunnel_length * np.log(tau_corner / tau_fast)

print("STATED DATA AND RESULT")
print(f"Flicker coefficient K = {K:.3e} V^2")
print(f"Transconductance = {gm*1e3:.3f} mS")
print(f"Temperature = {T:.1f} K")
print(f"Thermal noise factor = {gamma:.5f}")
print(f"Boltzmann constant = {kB:.6e} J/K")
print(f"4 kB T = {4*kT:.5e} J")
print(f"Thermal gate density = {S_th:.5e} V^2/Hz")
print(f"Its square root = {np.sqrt(S_th)*1e9:.3f} nV/sqrt(Hz)")
print(f"Flicker corner = {f_c:.4e} Hz = {f_c/1e6:.3f} MHz")
print(f"Total at corner = {np.sqrt(K/f_c+S_th)*1e9:.3f} nV/sqrt(Hz)")
print(f"Corner by root search = {f_root/1e6:.3f} MHz")
print(f"Noise factor from channel network = {gamma_network:.5f}")
print("ROUGH DEVICE")
print(f"Width = {W*1e6:.2f} um, length = {L*1e6:.2f} um")
print(f"Oxide thickness = {t_ox*1e9:.1f} nm, eps_r = {eps_r:.1f}")
print(f"Mobility = {mobility*1e4:.0f} cm^2/Vs")
print(f"Tunnelling length = {tunnel_length*1e9:.2f} nm")
print(f"Oxide capacitance = {C_ox*1e2:.4f} uF/cm^2")
print(f"Gate capacitance WLCox = {C_gate*1e15:.3f} fF")
print(f"Overdrive = {V_ov:.4f} V; 2kT/q = {2*kT/q:.4f} V")
print(f"Drain current = {I_drain*1e3:.4f} mA")
print(f"One-electron gate step = {step*1e6:.2f} uV")
print(f"Trap density = {N_t*q*1e-6:.3e} cm^-3 eV^-1")
print(f"Traps per kT and e-fold of time, n = {n_traps:.4f}")
print(f"Traps per 4kT and decade = {4*n_traps*np.log(10):.2f}")
print("NEGLECTED EFFECTS")
print(f"Flicker scatter, equal steps, formula = {100*scatter:.1f} %")
print(f"Flicker scatter, equal steps, random traps = {100*scatter_mc:.1f} %")
print(f"Device corners, equal steps, 10th percentile = {c10/1e6:.2f} MHz")
print(f"Device corners, equal steps, median = {c50/1e6:.2f} MHz")
print(f"Device corners, equal steps, 90th percentile = {c90/1e6:.2f} MHz")
print(f"Saturation speed used = {v_sat*100:.1e} cm/s")
print(f"Mean-field drift / saturation speed = {speed_ratio:.3f}")
print(f"Corner if gamma were 1 = {corner(K,gm,T,1.0)/1e6:.3f} MHz")
print(f"Gate sheet resistance = {gate_sheet:.1f} ohm/square")
print(f"Gate resistance end to end = {R_gate:.1f} ohm")
print(f"Distributed-gate factor = {gate_factor:.4f}")
print(f"Effective gate resistance = {R_effective:.1f} ohm")
print(f"Channel noise resistance = {R_thermal:.1f} ohm")
print(f"Corner with gate resistance = {f_gate/1e6:.3f} MHz")
print(f"Fastest trap time used = {tau_fast*1e9:.2f} ns")
print(f"Trap time at corner = {tau_corner*1e9:.2f} ns")
print(f"Trap depth at corner = {depth*1e9:.3f} nm")
print(f"Flicker lost by fast cutoff = {100*cut_loss:.3f} %")
print(f"Warm device temperature = {T_hot:.1f} K")
print(f"Warm corner, K fixed = {f_hot/1e6:.3f} MHz")
print(f"Warm corner, K proportional to T = {f_hot_traps/1e6:.3f} MHz")
print(f"Transit limit gm/(2 pi WLCox) = {f_transit/1e9:.2f} GHz")
print("OK")
```

Output:

```
STATED DATA AND RESULT
Flicker coefficient K = 1.000e-10 V^2
Transconductance = 1.000 mS
Temperature = 300.0 K
Thermal noise factor = 0.66667
Boltzmann constant = 1.380649e-23 J/K
4 kB T = 1.65678e-20 J
Thermal gate density = 1.10452e-17 V^2/Hz
Its square root = 3.323 nV/sqrt(Hz)
Flicker corner = 9.0537e+06 Hz = 9.054 MHz
Total at corner = 4.700 nV/sqrt(Hz)
Corner by root search = 9.055 MHz
Noise factor from channel network = 0.66659
ROUGH DEVICE
Width = 5.00 um, length = 0.25 um
Oxide thickness = 5.0 nm, eps_r = 3.9
Mobility = 300 cm^2/Vs
Tunnelling length = 0.10 nm
Oxide capacitance = 0.6906 uF/cm^2
Gate capacitance WLCox = 8.633 fF
Overdrive = 0.2413 V; 2kT/q = 0.0517 V
Drain current = 0.1207 mA
One-electron gate step = 18.56 uV
Trap density = 8.984e+16 cm^-3 eV^-1
Traps per kT and e-fold of time, n = 0.2903
Traps per 4kT and decade = 2.67
NEGLECTED EFFECTS
Flicker scatter, equal steps, formula = 34.1 %
Flicker scatter, equal steps, random traps = 34.4 %
Device corners, equal steps, 10th percentile = 5.26 MHz
Device corners, equal steps, median = 8.78 MHz
Device corners, equal steps, 90th percentile = 13.19 MHz
Saturation speed used = 1.0e+07 cm/s
Mean-field drift / saturation speed = 0.290
Corner if gamma were 1 = 6.036 MHz
Gate sheet resistance = 8.0 ohm/square
Gate resistance end to end = 160.0 ohm
Distributed-gate factor = 0.3333
Effective gate resistance = 53.3 ohm
Channel noise resistance = 666.7 ohm
Corner with gate resistance = 8.383 MHz
Fastest trap time used = 0.10 ns
Trap time at corner = 17.58 ns
Trap depth at corner = 0.517 nm
Flicker lost by fast cutoff = 0.362 %
Warm device temperature = 350.0 K
Warm corner, K fixed = 7.760 MHz
Warm corner, K proportional to T = 9.054 MHz
Transit limit gm/(2 pi WLCox) = 18.44 GHz
OK
```
